# Solute Mixing in a Nanowire Droplet: Well-Mixed Limit and First Correction

## Result

A liquid droplet of diameter \(L\), with solute diffusivity \(D\), evens out its composition within about

\[
t_{\rm mix}=\frac{L^2}{D}=\frac{(50\ \text{nm})^2}{1000\ \text{nm}^2/\mu\text{s}}=2.5\ \mu\text{s},
\]

where \(1000\ \text{nm}^2/\mu\text{s}\) is \(10^{-9}\ \text{m}^2/\text{s}\). If one crystal layer takes \(t_{\rm layer}=0.1\) s, the small parameter is

\[
\varepsilon=\frac{t_{\rm mix}}{t_{\rm layer}}=2.5\times10^{-5}.
\]

To leading order in \(\varepsilon\) the liquid is uniform. The first correction is a concentration difference across the liquid of relative size

\[
\frac{\Delta c}{c}\approx\frac{n_s h}{cL}\,\varepsilon .
\]

Here \(n_s\) is the number of solute atoms per volume of crystal, \(h\) the layer thickness and \(c\) the mean number of solute atoms per volume of liquid. The prefactor compares the solute in a layer with that in a liquid column of height \(L\). It matters because a small time ratio could be offset by a very dilute solute. For the gallium droplet treated below, \(\Delta c/c\) is about \(7\times10^{-6}\), so diffusion through the liquid does not limit the layer.

## Model and scaling

The droplet is a hemisphere of radius \(R=L/2\) resting on the wire, with \(z\) measured upwards from its flat base. Stirring is left out, and \(D\) is constant. The growing layer removes solute evenly through the base, at the flux

\[
J=\frac{n_s h}{t_{\rm layer}} .
\]

The base area is \(\pi R^2\) and the cap area \(2\pi R^2\), so a cap flux \(J/2\) would replace all the solute removed. Let the actual net cap flux be \(\beta J/2\): \(\beta=1\) means full refill and \(\beta=0\) none. Then

\[
\frac{\partial c}{\partial t}=D\nabla^2c,\qquad
\left.\frac{\partial c}{\partial z}\right|_{\rm base}=\frac{J}{D},\qquad
\left.\frac{\partial c}{\partial r}\right|_{\rm cap}=\frac{\beta J}{2D}.
\]

With refill, both gradients are positive because solute moves down from cap to base, towards lower concentration; without refill, the cap gradient is zero.

Measure length in units of \(L\) and time in units of \(t_{\rm layer}\), writing \(s=t/t_{\rm layer}\). Multiplying the diffusion equation by \(L^2/D\) gives

\[
\varepsilon\frac{\partial c}{\partial s}=\tilde\nabla^2c .
\]

The scaled gradient at the base is

\[
\frac{JL}{D}=\frac{n_s hL}{D\,t_{\rm layer}}
=\frac{n_s h}{L}\,\frac{L^2}{D\,t_{\rm layer}}
=\varepsilon\,\frac{n_s h}{L},
\]

and the cap gradient is \(\beta/2\) times this. Every driving term therefore carries a factor \(\varepsilon\).

## Leading order: a uniform liquid

Write \(c=c_0+\varepsilon c_1+\dots\). At order \(\varepsilon^0\), \(\tilde\nabla^2c_0=0\) with no flux through any surface. Multiply by \(c_0\), integrate over the droplet and use the divergence theorem:

\[
0=\int c_0\tilde\nabla^2c_0\,dV
=\oint c_0\frac{\partial c_0}{\partial n}\,dA-\int|\tilde\nabla c_0|^2dV
=-\int|\tilde\nabla c_0|^2dV .
\]

The gradient must vanish, so \(c_0\) depends on time alone. Its time dependence follows from counting atoms in the volume \(\tfrac23\pi R^3\):

\[
\tfrac23\pi R^3\frac{dc_0}{dt}=\beta\pi R^2J-\pi R^2J
\quad\Rightarrow\quad
\frac{dc_0}{dt}=-\frac{3(1-\beta)J}{2R}.
\]

With full refill the mean is constant. Without it the mean falls, however fast diffusion is.

## First correction: the profile across the liquid

Write the correction as \((JR/D)\,w\), with \(\rho=r/R\) and \(\mu=\cos\theta\), the angle being measured from the \(z\) axis.

**Full refill, \(\beta=1\).** Since \(c_0\) is constant, \(w\) obeys Laplace's equation, with slope 1 along \(z/R\) at the base and \(\partial w/\partial\rho=\tfrac12\) at the cap. The term \(z/R=\rho\mu\) meets the base condition. Setting \(w=\rho\mu+u\) leaves

\[
\left.\frac{\partial u}{\partial z}\right|_{\rm base}=0,\qquad
\left.\frac{\partial u}{\partial\rho}\right|_{\rho=1}=\tfrac12-\mu .
\]

The functions \(\rho^lP_l(\mu)\) with even \(l\) solve Laplace's equation and are even in \(z\), so they have no flux through the base. For \(0\le\mu\le1\),

\[
\mu=\tfrac12+\sum_{l=2,4,\dots}a_lP_l(\mu),\qquad
a_l=(2l+1)\int_0^1\mu P_l(\mu)\,d\mu .
\]

The first coefficients are

\[
a_2=\tfrac52\left(\tfrac34-\tfrac12\right)=\tfrac58,\qquad
a_4=\tfrac98\left(\tfrac{35}{6}-\tfrac{30}{4}+\tfrac32\right)=-\tfrac3{16}.
\]

The radial derivative of \(\rho^lP_l\) at \(\rho=1\) is \(lP_l\), so matching the cap condition gives

\[
u=-\sum_{l=2,4,\dots}\frac{a_l}{l}\rho^lP_l(\mu).
\]

At the top of the cap \(\rho=\mu=1\) and \(P_l(1)=1\); at the base centre \(w=0\). Hence

\[
w_{\rm top}-w_{\rm centre}=1-\sum_l\frac{a_l}{l}
=1-\frac5{16}+\frac3{64}-\dots=0.72 .
\]

A direct numerical solution gives the same value, 0.72, for the difference between the highest and lowest concentration in the droplet. Since \(R=L/2\), the difference is \(0.36\,JL/D\). The simple estimate \(\Delta c\approx JL/D\) is thus too large by a factor of nearly three, on the cautious side. Dividing it by \(c\) gives the formula at the start.

**Partial or no refill.** Now \(c_0\) changes, and the correction must satisfy \(D\nabla^2[(JR/D)w]=dc_0/dt\), or

\[
\nabla_\rho^2w=-\tfrac32(1-\beta).
\]

Add \(-\tfrac14(1-\beta)\rho^2\) to the previous solution. Because \(\nabla_\rho^2\rho^2=6\), this supplies the required right-hand side. It adds no slope at the base and changes the cap slope from \(\tfrac12\) to \(\tfrac12-\tfrac12(1-\beta)=\tfrac12\beta\), as needed. The difference between top and base centre becomes \(0.72-\tfrac14(1-\beta)\), which is 0.47 without refill. The lowest concentration then lies at the rim of the base, and the full spread is 0.54. For supply spread evenly over the cap, the amount of refill therefore changes the number but not the order of magnitude.

For constant \(J\) and \(\beta\), \(c_0(t)+(JR/D)w\) satisfies the full diffusion equation and its boundary conditions. What remains is the decaying memory of the initial state.

## How fast the initial state is forgotten

Consider first a closed slab of depth \(L\) with all solute starting at one face. The patterns \(\cos(n\pi z/L)\) have no flux at the faces and decay at rates \(n^2\pi^2D/L^2\). Projecting the initial state on them gives

\[
\frac{c(z,t)}{\bar c}=1+2\sum_{n\ge1}\cos\!\left(\frac{n\pi z}{L}\right)e^{-n^2\pi^2Dt/L^2}.
\]

Between the two faces the even terms cancel and each odd term counts twice. At \(t=L^2/D\) the \(n=1\) term leaves a difference

\[
\frac{c(0)-c(L)}{\bar c}\approx4e^{-\pi^2}=2.1\times10^{-4};
\]

the next term is smaller by \(e^{-8\pi^2}\). This is why \(L^2/D\) is a cautious mixing time: the slab's slowest decay time is \(L^2/(\pi^2D)=0.25\ \mu\text{s}\).

In the hemisphere the slowest pattern is a sideways imbalance. Take \(g(r)=\sin(kr)/(kr)\), which satisfies \(\nabla^2g=-k^2g\). Its derivative \(\partial g/\partial x=(x/r)\,g'(r)\) satisfies the same equation and is even in \(z\), so no flux crosses the base. Since \(x/r\) depends on angle alone, zero flux at the cap requires \(g''(R)=0\). With \(q=kR\),

\[
-\frac{\sin q}{q}-\frac{2\cos q}{q^2}+\frac{2\sin q}{q^3}=0
\quad\Rightarrow\quad
\tan q=\frac{2q}{2-q^2},
\]

whose first positive root is \(q=2.0816\). The decay time is

\[
\tau=\frac{R^2}{q^2D}=\frac{625}{4.333\times1000}\ \mu\text{s}=0.14\ \mu\text{s}.
\]

To see that nothing is slower, sort the patterns by their dependence \(\cos m\phi\) on the angle around the axis. For \(m\ge1\) the lowest rate rises with \(m\), because variation around the axis adds a positive term proportional to \(m^2\). It remains to compare \(m=0\) with \(m=1\). Numerical diagonalization gives lowest nonzero rates of 11.16 (11.17 in the limit of a fine grid) and 4.33 in units of \(D/R^2\), so the sideways pattern is the slowest. The mixing time \(L^2/D\) spans 17 of its decay times.

## Example: arsenic in a gallium droplet

Take a self-catalysed GaAs nanowire near 900 K, with rough values: 50 liquid atoms per nm³, of which 1% are arsenic, 22 arsenic atoms per nm³ of crystal, and \(h=0.33\) nm. Then

\[
c=0.50\ \text{nm}^{-3},\qquad n_sh=7.26\ \text{nm}^{-2},\qquad
\frac{n_sh}{cL}=\frac{7.26}{0.50\times50}=0.29,
\]

\[
\frac{\Delta c}{c}\approx0.29\times2.5\times10^{-5}=7.3\times10^{-6}.
\]

The hemisphere solution with full refill gives \(2.6\times10^{-6}\). If the growth rate varied as \(c^p\), removing this difference would change the rate by a fraction of about \(p\,\Delta c/c\), below \(10^{-4}\) even for \(p=10\). In this model the layer time must then be set by something other than diffusion through the liquid, for example arsenic supply, nucleation or attachment at the crystal.

These are averages. The droplet holds about \(1.6\times10^4\) arsenic atoms. If they move independently, their number in a region of comparable size fluctuates by roughly one per cent, far more than the mean difference caused by growth.

## What the simple model leaves out

**Finite stock.** One layer needs \(1.4\times10^4\) arsenic atoms, 0.87 of the droplet's content. At the imposed flux, a layer built without refill would lower the mean by 87%. The model contains no solubility limit. The 0.13% arsenic left is comparable to the equilibrium solubility of arsenic in liquid gallium near 900 K, roughly 0.1–0.2%, so a real droplet would slow or stop growing as the mean approached it. There the difference has to be compared with the excess over solubility rather than with \(c\). Of the departures estimated here, this one changes the concentration most, but it is a shortage of supply, already contained in the equation for \(c_0\). Relative to the arsenic left at the end, the cautious estimate of the difference rises to \(5.6\times10^{-5}\).

**A small sink.** A new layer starts as an island, which does not take up solute over the whole base. Model it as a hemispherical sink of radius \(r_0=1\) nm taking the full atom rate \(Q=\pi R^2J\). The same \(Q\) crosses every hemisphere of radius \(r\), so \(2\pi r^2D\,dc/dr=Q\), and integration gives

\[
\Delta c=\frac{Q}{2\pi D}\left(\frac1{r_0}-\frac1R\right).
\]

The relative drop is \(4.4\times10^{-5}\). This places the island at the centre of the base; at the droplet's edge, where solute can arrive from only about half as many directions, the drop is roughly twice as large. The real sink is an atomic step, so this is an order of magnitude.

**Bursts.** If the layer is completed in 1 ms, with its content and \(c\) held fixed, the flux is 100 times larger. The relative drop becomes \(7\times10^{-4}\) for the even base and \(4\times10^{-3}\) for the island sink. Both are small, and 1 ms is still long compared with \(\tau\). But the average supply delivers only 1% of a layer in 1 ms, so \(c\) does not stay fixed. Relative to the arsenic left after an 87% fall, the island figure becomes about 3%, or about 7% at the droplet's edge, which is no longer negligible for a rate that depends steeply on \(c\).

**Moving interface.** The crystal advances at 3.3 nm/s. The ratio of this motion to diffusion, \(vL/D\), is \(1.6\times10^{-7}\).

## Comparison with real droplets and limits of the result

The size, layer time and composition lie in a plausible range for such wires, but the arsenic fraction is uncertain. At 0.1% instead of 1%, other values fixed, \(\Delta c/c\) rises tenfold to about \(7\times10^{-5}\), and one layer needs nearly nine times the droplet's stock, so refill becomes essential. Such a fraction is also near or below the solubility at 900 K, so it is relevant mainly at lower temperature. The diffusivity appears cautious: the Stokes–Einstein formula \(k_BT/(6\pi\eta a)\), with a rough viscosity of 1 mPa s and atomic radius of 0.15 nm, gives \(4\times10^{-9}\ \text{m}^2/\text{s}\). Real droplets need not be hemispheres, and their supply need not be steady. Of the departures sized here, an unsteady supply moves the mean concentration most, by up to the 87% found above.

The separation of times is lost when \(L^2/D\) reaches \(t_{\rm layer}\). For a 0.1 s layer this happens at a droplet size of 10 µm with \(D\) fixed, or at \(D=2.5\times10^{-14}\ \text{m}^2/\text{s}\) with the size fixed at 50 nm. The two cases differ through the prefactor \(n_sh/(cL)\): the estimated \(\Delta c/c\) is still only \(1.5\times10^{-3}\) for the 10 µm droplet, but 0.29 for the low diffusivity. A solid catalyst particle can have a diffusivity that low, and the conclusion should not be carried over to it.

Setting the estimated \(\Delta c\) equal to \(c\) gives a rough shortest layer time allowed by diffusion, \(0.29\,t_{\rm mix}=0.7\ \mu\text{s}\). There \(\varepsilon\) exceeds one, so only the order of magnitude is meaningful. This assumes uptake over the whole base; for the 1 nm island sink the same condition gives about 4 µs. At a fixed layer time of 0.1 s the same condition gives an arsenic fraction of \(7\times10^{-8}\). The 50 nm droplet would then hold on average about 0.1 arsenic atom, and a smooth concentration would no longer describe it. The values used here are collected in the numerical output.

## Computed values

```
Droplet diameter L: 50 nm; radius R: 25 nm
Diffusivity D: 1.0e-09 m^2/s = 1000 nm^2/us
Layer time: 0.1 s
Mixing time L^2/D: 2.50 us
Layer time / mixing time: 4.00e+04
Slab decay time L^2/(pi^2 D): 0.253 us
Slab unevenness after L^2/D, numerical: 2.069e-04
Slab unevenness after L^2/D, 4 exp(-pi^2): 2.069e-04
Hemisphere root x: 2.0816; x^2: 4.333
Lowest rates, m=0,1,2 (D/R^2): 11.16, 4.33, 11.17
Hemisphere slowest decay time: 0.144 us
Hemisphere slowest m=0 decay time: 0.056 us
Mixing time / slowest decay time: 17.3
Liquid atom density: 50 nm^-3; As fraction: 0.01
Dissolved As density c: 0.50 nm^-3
As density in crystal: 22 nm^-3; layer thickness: 0.33 nm
As per layer area n_s h: 7.26 nm^-2
Flux J: 72.6 nm^-2 s^-1
Concentration drop J L/D: 3.63e-06 nm^-3
Content ratio n_s h/(c L): 0.290
Relative drop dc/c: 7.26e-06
Hemisphere spread: 0.72 J R/D (series 0.72)
Hemisphere relative spread: 2.62e-06
Shortest layer time by diffusion (rough): 0.73 us
As atoms in one layer: 1.43e+04
As atoms in droplet: 1.64e+04
Layer / droplet As content: 0.87
Relative drop if stock is not refilled: 5.6e-05
Island sink radius: 1 nm; relative drop: 4.4e-05
Burst layer time: 1 ms; relative drop: 7.3e-04
Burst into island sink, relative drop: 4.4e-03
Growth speed: 3.3 nm/s; Peclet number: 1.6e-07
Stokes-Einstein inputs: 900 K, 1 mPa s, 0.15 nm
Stokes-Einstein diffusivity: 4.4e-09 m^2/s
Droplet size with L^2/D = layer time: 10 um
Diffusivity with L^2/D = layer time: 2.5e-14 m^2/s
As fraction with dc = c at this layer time: 7.3e-08
```
